# The Controlling Saddle and Barrier of the Muller-Brown Potential: a program that tests the result

```python
# Result under test: on the standard Muller-Brown surface the lowest possible
# maximum of a path from the deepest minimum A to the second minimum B is the
# saddle S1, about 106 model energy units above A.
# V = sum_k AMP exp(QA u^2 + QB u w + QC w^2), u = x - X0, w = y - Y0.
# C is the intermediate minimum, S2 the lower saddle between C and B.
# Physical reading: 1 energy unit = SCALE eV, 1 length unit = 1 angstrom.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.ndimage import label

AMP = np.array([-200.0, -100.0, -170.0, 15.0])
QA = np.array([-1.0, -1.0, -6.5, 0.7])
QB = np.array([0.0, 0.0, 11.0, 0.6])
QC = np.array([-10.0, -10.0, -6.5, 0.7])
X0 = np.array([1.0, 0.0, -0.5, -1.0])
Y0 = np.array([0.0, 0.5, 1.5, 1.0])


def potential(x, y, amp=AMP):
    total = 0.0
    for k in range(4):
        u, w = x - X0[k], y - Y0[k]
        total = total + amp[k] * np.exp(QA[k]*u*u + QB[k]*u*w + QC[k]*w*w)
    return total


def derivatives(r, amp=AMP):
    u, w = r[0] - X0, r[1] - Y0
    term = amp * np.exp(QA*u*u + QB*u*w + QC*w*w)
    px, py = 2*QA*u + QB*w, QB*u + 2*QC*w
    grad = np.array([np.sum(term*px), np.sum(term*py)])
    hxy = np.sum(term*(px*py + QB))
    hess = np.array([[np.sum(term*(px*px + 2*QA)), hxy],
                     [hxy, np.sum(term*(py*py + 2*QC))]])
    return grad, hess


def find_stationary(start, climb, amp=AMP):
    """Climb along the lowest `climb` modes and descend along the others."""
    r = np.array(start, dtype=float)
    history = []
    sign = np.ones(2)
    sign[:climb] = -1.0
    for _ in range(100):
        grad, hess = derivatives(r, amp)
        lam, vec = np.linalg.eigh(hess)
        history.append((r.copy(), potential(*r, amp),
                        np.linalg.norm(grad), lam.copy()))
        if np.linalg.norm(grad) < 1e-9:
            assert np.sum(lam < 0) == climb
            return r, potential(*r, amp), lam, vec, history
        step = -vec @ ((vec.T @ grad) * sign / np.abs(lam))
        r = r + step * min(1.0, 0.15 / np.linalg.norm(step))
    raise AssertionError("search did not converge")


# Derivatives against central differences of the potential
probe, d = np.array([-0.9, 0.7]), 1e-4
grad0, hess0 = derivatives(probe)
shifts = np.eye(2) * d
fd_grad = np.array([(potential(*(probe+s)) - potential(*(probe-s)))/(2*d)
                    for s in shifts])
fd_hess = np.array([[(potential(*(probe+s+t)) - potential(*(probe+s-t))
                      - potential(*(probe-s+t)) + potential(*(probe-s-t)))
                     / (4*d*d) for t in shifts] for s in shifts])
assert np.allclose(grad0, fd_grad, atol=1e-3)
assert np.allclose(hess0, fd_hess, atol=0.05)

# Stationary points
A, VA, lamA, _, _ = find_stationary((-0.5, 1.5), 0)
B, VB, lamB, _, _ = find_stationary((0.6, 0.0), 0)
C, VC, lamC, _, _ = find_stationary((0.0, 0.5), 0)
S1, VS1, lamS, vecS, history = find_stationary(probe, 1)
S2, VS2, lamS2, vecS2, _ = find_stationary((0.2, 0.3), 1)
barrier = VS1 - VA
assert abs(barrier - 106) < 0.5 and VS1 > VS2


# The force reversed along the lowest mode makes the saddle an attractor
def reversed_force(r):
    grad, hess = derivatives(r)
    v = np.linalg.eigh(hess)[1][:, 0]
    return -grad + 2*v*(v @ grad)


e = 1e-5 * np.eye(2)
jac = np.array([(reversed_force(S1+s) - reversed_force(S1-s))/2e-5
                for s in e]).T
jac_eig = np.sort(np.linalg.eigvals(jac).real)
assert np.allclose(jac_eig, np.sort(-np.abs(lamS)), rtol=1e-4)

# All points with V < 0 lie in a disk about the centre of the fourth term
form_min = np.linalg.eigvalsh([[QA[3], QB[3]/2], [QB[3]/2, QC[3]]])[0]
radius = np.sqrt(np.log(-AMP[:3].sum()/AMP[3]) / form_min)
h = 0.005
xs = -4.0 + h*np.arange(1201)
ys = -2.0 + h*np.arange(1201)
X, Y = np.meshgrid(xs, ys, indexing="ij")
V = potential(X, Y)
assert radius < 3.0
assert V[(X - X0[3])**2 + (Y - Y0[3])**2 > radius**2].min() > 0
lowest = np.unravel_index(np.argmin(V), V.shape)
assert np.hypot(xs[lowest[0]] - A[0], ys[lowest[1]] - A[1]) < 2*h
assert VA < VB < VC


# Steepest descent connects the saddles to the minima
def descend(saddle, direction):
    run = solve_ivp(lambda t, r: -derivatives(r)[0], (0, 1),
                    saddle + 1e-3*direction, method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[:, -1]


def connects(saddle, direction, first, second):
    p, q = descend(saddle, direction), descend(saddle, -direction)
    direct = max(np.linalg.norm(p-first), np.linalg.norm(q-second))
    swapped = max(np.linalg.norm(q-first), np.linalg.norm(p-second))
    return min(direct, swapped) < 1e-4


assert connects(S1, vecS[:, 0], A, C)
assert connects(S2, vecS2[:, 0], C, B)

# The line through S1 along its stable mode separates A from B and C
normal, along = vecS[:, 0], vecS[:, 1]
sideA, sideB, sideC = [(p - S1) @ normal for p in (A, B, C)]
assert sideA*sideB < 0 and sideA*sideC < 0
ds = 0.0005
t = ds*np.arange(-16000, 16001)
Vline = potential(S1[0] + t*along[0], S1[1] + t*along[1])
assert Vline.min() > VS1 - 1e-6
line_far = Vline[np.abs(t) > 0.3].min()


# Flood fill: lowest level at which two minima join, without derivatives
def joining_level(p, q):
    ip = tuple(np.rint((p - [-4.0, -2.0])/h).astype(int))
    iq = tuple(np.rint((q - [-4.0, -2.0])/h).astype(int))
    low, high = -80.0, 0.0
    for _ in range(18):
        mid = 0.5*(low + high)
        regions = label(V < mid, structure=np.ones((3, 3)))[0]
        if regions[ip] == regions[iq] and regions[ip] > 0:
            high = mid
        else:
            low = mid
    return high


flood_AB, flood_CB = joining_level(A, B), joining_level(C, B)
# tolerance: curvature times grid spacing squared, plus bisection width
assert abs(flood_AB - VS1) < 0.05 and abs(flood_CB - VS2) < 0.05

# Barrier change caused by a small error of the potential
amp_err = AMP.copy()
amp_err[2] *= 1.01
delta = amp_err - AMP
first_order = potential(*S1, delta) - potential(*A, delta)
relocated = (find_stationary(S1, 1, amp_err)[1]
             - find_stationary(A, 0, amp_err)[1]) - barrier
assert abs(relocated - first_order) < 0.02*abs(first_order)

# Physical reading and rate
SCALE, MASS_U, TEMP = 0.02, 16.0, 700.0
mass = MASS_U*const.atomic_mass
joule = SCALE*const.e
kB_eV = const.k/const.e


def omega(curvature):
    return np.sqrt(np.abs(curvature)*joule/const.angstrom**2/mass)


wA, w_stable, w_unstable = omega(lamA), omega(lamS[1]), omega(lamS[0])
harmonic_pref = wA[0]*wA[1]/w_stable/(2*np.pi)
on_A_side = ((X - S1[0])*normal[0] + (Y - S1[1])*normal[1])*sideA > 0


def flux_prefactor(temp):
    kT = kB_eV*temp/SCALE
    line = np.exp(-(Vline - VS1)/kT).sum()*ds*const.angstrom
    well = np.exp(-(V[on_A_side] - VA)/kT).sum()*(h*const.angstrom)**2
    return np.sqrt(const.k*temp/(2*np.pi*mass))*line/well


assert abs(flux_prefactor(35.0)/harmonic_pref - 1) < 0.03
anharmonic = flux_prefactor(TEMP)/harmonic_pref
barrier_eV = barrier*SCALE
boltzmann = np.exp(-barrier_eV/(kB_eV*TEMP))
rate = harmonic_pref*boltzmann


def reduced(w):
    return const.hbar*w/(const.k*TEMP)


def vib_ratio(w):
    """Quantum over classical partition function of an oscillator."""
    return reduced(w)/2/np.sinh(reduced(w)/2)


levels = np.arange(2000)
for w in (wA[0], wA[1], w_stable):
    explicit = reduced(w)*np.exp(-reduced(w)*(levels + 0.5)).sum()
    assert abs(explicit/vib_ratio(w) - 1) < 1e-10
vib_factor = vib_ratio(w_stable)/(vib_ratio(wA[0])*vib_ratio(wA[1]))
ub = reduced(w_unstable)
tunnel = (ub/2)/np.sin(ub/2)
integral = quad(lambda z: np.exp(-z)/(1 + np.exp(-2*np.pi*z/ub)),
                -40, 40, points=[-5, 0, 5], limit=400)[0]
assert abs(integral/tunnel - 1) < 1e-6
crossover = const.hbar*w_unstable/(2*np.pi*const.k)
zero_point = 0.5*const.hbar*(w_stable - wA.sum())/const.e
error_factor = np.exp(0.05/(kB_eV*TEMP))

print("Lengths in angstrom; 'unit' = model energy unit")
for name, p, v, lam in (("A", A, VA, lamA), ("B", B, VB, lamB),
                        ("C", C, VC, lamC), ("S1", S1, VS1, lamS),
                        ("S2", S2, VS2, lamS2)):
    print(f"{name}: x={p[0]:.4f} y={p[1]:.4f} angstrom, V={v:.3f} unit, "
          f"curvatures {lam[0]:.1f}, {lam[1]:.1f} unit/angstrom^2")
print(f"start gradient: {grad0[0]:.3f}, {grad0[1]:.3f} unit/angstrom")
print(f"start Hessian xx, xy, yy: {hess0[0,0]:.2f}, {hess0[0,1]:.2f}, "
      f"{hess0[1,1]:.2f} unit/angstrom^2")
for n, (p, v, g, lam) in enumerate(history):
    print(f"search {n}: x={p[0]:.5f} y={p[1]:.5f} angstrom, V={v:.4f} unit, "
          f"|g|={g:.1e} unit/angstrom, lowest curvature {lam[0]:.1f}")
print(f"reversed-force Jacobian eigenvalues: {jac_eig[0]:.1f}, "
      f"{jac_eig[1]:.1f} unit/angstrom^2")
print(f"radius of disk holding all V<0: {radius:.3f} angstrom")
print(f"unstable mode at S1: {normal[0]:.4f}, {normal[1]:.4f} (no unit)")
print(f"stable mode at S1: {along[0]:.4f}, {along[1]:.4f} (no unit)")
print(f"signed distance from line, A B C: {sideA:.3f}, {sideB:.3f}, "
      f"{sideC:.3f} angstrom")
print(f"lowest V on separating line: {Vline.min():.3f} unit")
print(f"lowest scanned V on line beyond 0.3 angstrom from S1: {line_far:.3f} unit")
print(f"flood level joining A and B: {flood_AB:.3f} unit")
print(f"flood level joining C and B: {flood_CB:.3f} unit")
print(f"barrier from A: {barrier:.3f} unit")
print(f"barrier change, third amplitude +1%: first order {first_order:.4f}, "
      f"relocated {relocated:.4f} unit")
print(f"chosen energy scale: {SCALE} eV per unit")
print(f"chosen mass: {MASS_U} u; temperature: {TEMP} K")
print(f"barrier: {barrier_eV:.4f} eV")
print(f"thermal energy: {kB_eV*TEMP:.5f} eV")
print(f"hbar omega at A: {const.hbar*wA[0]/const.e:.4f}, "
      f"{const.hbar*wA[1]/const.e:.4f} eV")
print(f"hbar omega at S1, stable and unstable: "
      f"{const.hbar*w_stable/const.e:.4f}, "
      f"{const.hbar*w_unstable/const.e:.4f} eV")
print(f"harmonic prefactor: {harmonic_pref:.3e} 1/s")
print(f"Boltzmann factor: {boltzmann:.3e} (no unit)")
print(f"harmonic classical rate: {rate:.3e} 1/s")
print(f"anharmonic rate factor: {anharmonic:.4f} (no unit)")
print(f"zero-point barrier shift: {zero_point:.4f} eV")
print(f"harmonic quantum vibration rate factor: {vib_factor:.4f} (no unit)")
print(f"parabolic tunnelling rate factor: {tunnel:.4f} (no unit)")
print(f"tunnelling crossover temperature: {crossover:.1f} K")
print(f"rate factor for 0.05 eV barrier error: {error_factor:.3f} (no unit)")
print("no test failed")
```

Running it gives:

```
Lengths in angstrom; 'unit' = model energy unit
A: x=-0.5582 y=1.4417 angstrom, V=-146.700 unit, curvatures 410.5, 4068.2 unit/angstrom^2
B: x=0.6235 y=0.0280 angstrom, V=-108.167 unit, curvatures 543.8, 3005.4 unit/angstrom^2
C: x=-0.0500 y=0.4667 angstrom, V=-80.768 unit, curvatures 221.0, 1479.2 unit/angstrom^2
S1: x=-0.8220 y=0.6243 angstrom, V=-40.665 unit, curvatures -750.9, 490.2 unit/angstrom^2
S2: x=0.2125 y=0.2930 angstrom, V=-72.249 unit, curvatures -735.2, 510.9 unit/angstrom^2
start gradient: 59.600, -75.947 unit/angstrom
start Hessian xx, xy, yy: -14.06, 562.40, -592.37 unit/angstrom^2
search 0: x=-0.90000 y=0.70000 angstrom, V=-45.7430 unit, |g|=9.7e+01 unit/angstrom, lowest curvature -935.6
search 1: x=-0.87595 y=0.59463 angstrom, V=-40.0357 unit, |g|=3.2e+01 unit/angstrom, lowest curvature -626.0
search 2: x=-0.82128 y=0.62508 angstrom, V=-40.6646 unit, |g|=5.2e-01 unit/angstrom, lowest curvature -754.6
search 3: x=-0.82200 y=0.62431 angstrom, V=-40.6648 unit, |g|=1.3e-03 unit/angstrom, lowest curvature -750.9
search 4: x=-0.82200 y=0.62431 angstrom, V=-40.6648 unit, |g|=8.5e-10 unit/angstrom, lowest curvature -750.9
reversed-force Jacobian eigenvalues: -750.9, -490.2 unit/angstrom^2
radius of disk holding all V<0: 2.935 angstrom
unstable mode at S1: -0.7614, 0.6483 (no unit)
stable mode at S1: -0.6483, -0.7614 (no unit)
signed distance from line, A B C: 0.329, -1.487, -0.690 angstrom
lowest V on separating line: -40.665 unit
lowest scanned V on line beyond 0.3 angstrom from S1: -28.082 unit
flood level joining A and B: -40.667 unit
flood level joining C and B: -72.252 unit
barrier from A: 106.035 unit
barrier change, third amplitude +1%: first order 1.5566, relocated 1.5576 unit
chosen energy scale: 0.02 eV per unit
chosen mass: 16.0 u; temperature: 700.0 K
barrier: 2.1207 eV
thermal energy: 0.06032 eV
hbar omega at A: 0.0463, 0.1458 eV
hbar omega at S1, stable and unstable: 0.0506, 0.0626 eV
harmonic prefactor: 3.226e+13 1/s
Boltzmann factor: 5.391e-16 (no unit)
harmonic classical rate: 1.739e-02 1/s
anharmonic rate factor: 1.0365 (no unit)
zero-point barrier shift: -0.0708 eV
harmonic quantum vibration rate factor: 1.2559 (no unit)
parabolic tunnelling rate factor: 1.0464 (no unit)
tunnelling crossover temperature: 115.7 K
rate factor for 0.05 eV barrier error: 2.291 (no unit)
no test failed
```
